# Emission time of an interface trap from depth and attempt rate

**Question**

I am working on interface traps in a high-k gate stack and am stuck on a short exercise. An electron trap lies 0.5 eV below the conduction-band edge, its attempt rate is \(2.8\times10^{10}\) per second, and the temperature is 300 K. I am to show that the emission time is near 9 ms.

An electron that tries so often should, I would have thought, be gone in much less than a microsecond. I suspect that a Boltzmann factor is missing, but I do not know why it should contain the distance to the band edge and not the distance to the Fermi level, which is what sets the trap occupation. I also don't know what is being "attempted", or whether this time is what I would see in a capacitance transient after switching the gate. Could someone derive the formula and say when it fails?

**Answer**

The Boltzmann factor is indeed what is missing. With the depth \(\Delta=E_c-E_t\), where \(E_c\) is the conduction-band edge at the interface and \(E_t\) the trap level, the emission time is

\[
\tau=\frac{1}{\nu}\,e^{\Delta/k_BT}.
\]

Here \(\nu\) is the attempt rate. The Fermi level enters the derivation and then cancels, provided that the band is nearly empty.

**The numbers**

I use eV, seconds and kelvin, since atomic units are unnatural for a time of milliseconds. At 300 K the thermal energy is \(k_BT=0.025852\) eV, so

\[
\frac{\Delta}{k_BT}=\frac{0.5}{0.025852}=19.341,
\qquad e^{19.341}=2.510\times10^{8}.
\]

Dividing by the attempt rate gives

\[
\tau=\frac{2.510\times10^{8}}{2.8\times10^{10}\ \mathrm{s^{-1}}}
=8.96\times10^{-3}\ \mathrm{s}=8.96\ \mathrm{ms}.
\]

The electron does try very often, but one attempt succeeds with a probability of only \(4.0\times10^{-9}\). The emission rate is therefore about 112 per second.

As a check in reverse, the depth that belongs to 9 ms is \(k_BT\ln(\nu\times 9\ \mathrm{ms})=0.5001\) eV. The difference from 0.5 eV is far below the accuracy with which the depth is stated, so "near 9 ms" is right.

**Why the depth appears, and not the Fermi level**

Let \(f\) be the probability that the trap holds an electron. Suppose that it exchanges electrons with the conduction band alone, by thermal processes. Tunnelling, exchange with the valence band and lowering of the barrier by the field are left out. An empty trap captures at the rate \(r\), and a full one emits at the rate \(e\):

\[
\frac{df}{dt}=r(1-f)-e f .
\]

The capture rate can be calculated directly. Take a parabolic band of mass \(m\), with energy \(E=\hbar^2k^2/2m\) measured from \(E_c\), and a capture cross section \(\sigma\) that does not depend on energy. Electrons of speed \(\hbar k/m\) are captured at a rate equal to their density times their speed times \(\sigma\). At an interface they arrive from one side only; the constant factor this brings is counted in \(\sigma\), which is therefore an effective area. Summing over wave vectors, with a factor 2 for spin, gives

\[
r=\sigma\int\frac{2\,d^3k}{(2\pi)^3}\,\frac{\hbar k}{m}\,f_{FD}(E),
\qquad
f_{FD}(E)=\frac{1}{e^{(E+E_c-E_F)/k_BT}+1}.
\]

The angular integration replaces \(d^3k\) by \(4\pi k^2dk\), and \(2\cdot4\pi/(8\pi^3)=1/\pi^2\). Hence

\[
r=\frac{\sigma\hbar}{\pi^2m}\int_0^\infty k^3f_{FD}\,dk .
\]

To change to energy, use \(k^2=2mE/\hbar^2\) and \(k\,dk=m\,dE/\hbar^2\). Their product is \(k^3dk=2m^2E\,dE/\hbar^4\), so

\[
r=\frac{2\sigma m}{\pi^2\hbar^3}\int_0^\infty E\,f_{FD}(E)\,dE .
\]

Now set \(x=E/k_BT\) and \(\eta=(E_c-E_F)/k_BT\). The factor \(E\,dE\) supplies \((k_BT)^2\), and

\[
r=\nu\int_0^\infty\frac{x\,dx}{e^{x+\eta}+1},
\qquad
\nu=\frac{2\sigma m(k_BT)^2}{\pi^2\hbar^3}.
\]

Emission follows from equilibrium. There the trap has the Fermi occupation

\[
f_0=\frac{1}{1+e^{(E_t-E_F)/k_BT}},
\qquad
\frac{1-f_0}{f_0}=e^{(E_t-E_F)/k_BT}.
\]

This form takes the trap degeneracy as one; I return to that convention below. In equilibrium \(df/dt=0\), so \(e f_0=r(1-f_0)\) and

\[
e=r\,e^{(E_t-E_F)/k_BT}.
\]

The Fermi level is still present in both factors. Since \(E_t-E_F=(E_c-E_F)-\Delta\), the exponential equals \(e^{\eta}e^{-\Delta/k_BT}\). Inserting \(r\) and dividing numerator and denominator by \(e^\eta\) gives

\[
e=\nu e^{-\Delta/k_BT}B(\eta),
\qquad
B(\eta)=\int_0^\infty\frac{x\,dx}{e^x+e^{-\eta}} .
\]

If the Fermi level lies many \(k_BT\) below the band edge, \(e^{-\eta}\) is negligible. The remaining integral is \(\int_0^\infty xe^{-x}dx=1\), and

\[
e=\nu e^{-\Delta/k_BT},\qquad \tau=\frac1e .
\]

This answers your question about the Fermi level. As long as the band stays nearly empty, raising \(E_F\) multiplies the capture rate \(r\) and the ratio \(f_0/(1-f_0)\) by the same factor. The emission rate of a full trap, \(e=r(1-f_0)/f_0\), therefore stays the same. The Fermi level decides how often the trap is full; the depth decides how long an electron stays once it is there.

The formula was derived in equilibrium but is used after a gate step, when the system is out of equilibrium. This requires that the lattice keep its temperature, that the band states be nearly empty after the step, and that free electrons do not themselves help to eject the trapped one. Holes must be too scarce to empty the trap, and the field in the depleted layer too weak to lower the barrier noticeably. The field matters most for a trap that is positively charged when empty, since it attracts the leaving electron; a barrier lowered by only \(k_BT\) can already raise the rate by a factor of up to 2.7. For a singly charged trap of this kind, the Coulomb attraction and a field \(F\) together lower the barrier by \(\sqrt{q^3F/\pi\epsilon}\), where \(q\) is the elementary charge and \(\epsilon\) the permittivity. In silicon a field of \(4\times10^4\) V/cm, which is common in a depletion layer, gives about 0.04 eV, or nearly \(2k_BT\). The simple formula then overestimates the emission time of such a trap. Under these conditions a trap that is still full after the step emits at the rate \(e=\nu e^{-\Delta/k_BT}\), wherever the Fermi level was before it.

**What is being attempted**

In this model \(\nu\) is not a vibration frequency. It can be rewritten with the effective density of band states and the mean thermal speed,

\[
N_c=2\left(\frac{mk_BT}{2\pi\hbar^2}\right)^{3/2},
\qquad
\bar v=\sqrt{\frac{8k_BT}{\pi m}} .
\]

In the product, the powers of \(m\) and \(k_BT\) combine to \(m(k_BT)^2\). The numerical factor is \(2(2\pi)^{-3/2}\sqrt{8/\pi}=2/\pi^2\). Thus

\[
\nu=\sigma\bar vN_c .
\]

This is the rate at which an empty trap would capture from electrons of density \(N_c\) if they moved with the mean speed \(\bar v\) of a dilute gas. Emission is the reverse of capture, which is why the same cross section governs both.

For a sense of scale, take the free-electron mass as a model choice and solve for the cross section:

\[
\sigma=\frac{\pi^2\hbar^3\nu}{2m(k_BT)^2}
=1.04\times10^{-16}\ \mathrm{cm^2}.
\]

This is the value implied by the given attempt rate and the chosen mass, not a property of a particular oxide interface.

The word "attempt" is still a useful picture. Suppose independent attempts occur at the rate \(\nu\), each with success probability \(p=e^{-\Delta/k_BT}\). After a time \(t\) there have been \(\nu t\) attempts, and the probability that all failed is

\[
(1-p)^{\nu t}=e^{\nu t\ln(1-p)}\approx e^{-\nu pt},
\]

because \(\ln(1-p)\approx-p\) for small \(p\). The decay rate is again \(\nu p\), and the mean number of attempts is \(1/p=2.5\times10^8\).

**What the time means in a transient**

Consider an n-type capacitor. In accumulation the traps fill; then the gate is switched so that the surface is depleted. If \(r\) is negligible, the rate equation becomes \(df/dt=-f/\tau\), and

\[
f(t)=f(0)e^{-t/\tau}.
\]

So \(\tau\) is the time after which the occupation has fallen to \(1/e\) of its initial value. It is also the mean time an electron stays: the probability of leaving between \(t\) and \(t+dt\) is \(e^{-t/\tau}dt/\tau\), and integration by parts gives

\[
\int_0^\infty t\,\frac{e^{-t/\tau}}{\tau}\,dt
=\left[-te^{-t/\tau}\right]_0^\infty+\int_0^\infty e^{-t/\tau}dt=\tau .
\]

The half-life is shorter, \(\tau\ln2\).

How small must capture be? For a nearly empty band, the balance relation gives \(r/e=e^{-(E_t-E_F)/k_BT}\). If the Fermi level is 0.8 eV below the band edge at the depleted surface, it is 0.3 eV below our trap, and \(r/e\) is about \(10^{-5}\). Numerical integration of the full rate equation from a full trap then gives an occupation of 0.3679 after one \(\tau\), which is \(1/e\) to the digits shown.

This estimate concerns electrons only. In silicon, with a gap of 1.12 eV, a Fermi level 0.8 eV below the conduction band lies in the lower half of the gap. Once holes have built up at the surface to their equilibrium density, they can empty the trap much faster than thermal emission does. The transient then shows \(\tau\) only if it is recorded while holes are still scarce.

The measured capacitance follows the same exponential if the trapped charge is a small part of the charge that sets the depletion width. At fixed gate voltage the capacitance can then be expanded to first order in the trapped charge, and its deviation from the final value is proportional to \(f(t)\). With more trapped charge the first-order expansion fails, and the capacitance transient need not be exponential even if \(f(t)\) is.

**When free electrons remain**

If the surface is not depleted, emission competes with recapture. For constant \(r\) and \(e\), write the rate equation as

\[
\frac{df}{dt}=r-(r+e)f .
\]

Its stationary value is \(f_\infty=r/(r+e)\). The deviation \(f-f_\infty\) obeys \(d(f-f_\infty)/dt=-(r+e)(f-f_\infty)\), so a trap that starts full follows

\[
f(t)=f_\infty+(1-f_\infty)e^{-(r+e)t}.
\]

Because \(1-f_\infty=e/(r+e)\), the time constant is

\[
\frac{1}{r+e}=\tau(1-f_\infty).
\]

It is shorter than the emission time. When the Fermi level coincides with the trap level, \(r=e\), the final occupation is \(1/2\), and the time constant is \(\tau/2\). After that time the occupation should be \(\tfrac12+\tfrac12e^{-1}=0.684\); the numerical solution gives 0.6839.

This matters when you read an experiment. A relaxation measured with the Fermi level at the trap has half the time constant of emission into a depleted surface, although the trap and its emission rate are the same. Recapture does not make an individual electron leave sooner. It raises the final occupation and brings the average occupation to that value faster.

**When the band is no longer nearly empty**

The factor \(B(\eta)\) shows what happens as the Fermi level approaches the band edge. Its integrand can be written as

\[
\frac{x}{e^x+e^{-\eta}}=xe^{-x}\,[1-f_{FD}],
\]

so emission is reduced by the chance that the final band state is already occupied. At \(E_F=E_c\), where \(\eta=0\), expand

\[
\frac{1}{e^x+1}=\sum_{n=1}^{\infty}(-1)^{n-1}e^{-nx},
\qquad
\int_0^\infty xe^{-nx}dx=\frac1{n^2}.
\]

The alternating sum is the full sum \(\pi^2/6\) minus twice its even terms. The even terms add up to one quarter of the full sum, so

\[
B(0)=\frac{\pi^2}{6}\left(1-\frac12\right)=\frac{\pi^2}{12}=0.822 .
\]

The emission rate is then about 18% below the simple formula. For \(\eta>0\) the same expansion begins \(B\approx1-e^{-\eta}/4\), so the correction soon disappears as the surface is depleted.

As a test of the simple formula, the capture rate was integrated numerically over wave vectors with the full Fermi function, and emission was found from equilibrium balance. For depths of 0.30, 0.50 and 0.51 eV, and Fermi levels 0.4, 0.6 and 0.8 eV below the band edge, the emission time agreed with the formula to within one part in a million. This tests the algebra and the cancellation of the Fermi level within the model; it does not test whether a given real trap obeys the model.

**How far to trust the 9 ms**

The depth is in an exponent, so its error is amplified. A change \(\delta\Delta\) multiplies the time by \(e^{\delta\Delta/k_BT}\). Increasing the depth by 0.01 eV gives 13.2 ms, a factor of 1.47. If "0.5 eV" were a measured value uncertain by 0.05 eV, the factor would be the fifth power of this, about 7 in either direction. The attempt rate enters only as \(1/\nu\), so a 10% error in it changes the time by about 10%.

The same sensitivity matters at a real interface whose traps have a spread of depths. Each depth contributes its own exponential, and the total transient is their weighted sum. Even a spread of 0.01 eV puts time constants that differ by a factor of 1.47 into the same signal, so a single fitted time need not belong to a single level. If the depths are spread evenly over several tenths of an eV, the traps that empty around time \(t\) are those of depth \(k_BT\ln(\nu t)\). The signal then falls nearly linearly with \(\ln t\), and no single time constant stands out.

**If you go on to vary the temperature**

Do not keep \(\nu\) fixed at its 300 K value. In this model \(\nu\) is proportional to \(T^2\) when \(\sigma\) and \(m\) are constant. With \(\beta=1/k_BT\),

\[
\ln\tau=\beta\Delta+2\ln\beta+\text{constant},
\]

and for a depth independent of temperature

\[
\frac{d\ln\tau}{d\beta}=\Delta+\frac{2}{\beta}=\Delta+2k_BT .
\]

At 300 K this slope is 0.552 eV, not 0.5 eV; a finite-difference calculation from the capture integral confirms it. Reading the bare slope as the depth would thus overestimate it by 0.052 eV. Plotting \(\ln(\tau T^2)\) against \(\beta\) removes the extra term, because \(\beta^2T^2\) is constant, and the slope is then \(\Delta\). This holds only if \(\sigma\) does not depend on temperature. At many oxide traps capture must itself cross a barrier \(E_b\), so that \(\sigma\) is proportional to \(e^{-E_b/k_BT}\); the slope is then \(\Delta+E_b\).

There is one more convention to watch. If the depth varies as \(\Delta(T)=H-TS\), with constant \(H\) and \(S\), then

\[
e^{\Delta/k_BT}=e^{H/k_BT}e^{-S/k_B}.
\]

For a constant cross section the corrected plot now has slope \(H\), while the factor \(e^{-S/k_B}\) can be absorbed in the attempt rate as \(\nu e^{S/k_B}\). A trap degeneracy can be absorbed in the same way, since it multiplies the emission rate by a constant. A depth and an attempt rate therefore have to come from the same convention. A cross section extracted from such an effective attempt rate contains these factors too, and need not be the true capture cross section. In your exercise the two values are given as a pair, so they go directly into \(\tau=e^{\Delta/k_BT}/\nu\). The numerical output below lists the main values.

## Computed results

```
Trap depth: 0.50 eV
Attempt rate: 2.80e+10 1/s
Temperature: 300 K
Thermal energy kT: 0.025852 eV
Depth / kT: 19.3409 (no unit)
exp(depth / kT), mean number of attempts: 2.5097e+08 (no unit)
Success probability per attempt: 3.9845e-09 (no unit)
Emission rate: 111.56 1/s
Emission time: 8.9634e-03 s
Emission time, converted: 8.963 ms
Target time: 9.0 ms
Emission time relative to target: 0.9959 (no unit)
Depth for exactly the target time: 0.50011 eV
Change of depth tried: 0.01 eV
Emission time at the larger depth: 13.20 ms
Factor from the change of depth: 1.472 (no unit)
Band mass in model: 1.0 electron masses
Implied capture cross section: 1.037e-16 cm^2
Band edge minus Fermi level, depleted: 0.80 eV
Occupation after tau, depleted: 0.3679 (no unit)
Occupation after tau/2, Fermi level at trap: 0.6839
Final occupation, Fermi level at trap: 0.5000
Emission factor, Fermi level at band edge: 0.8225 (no unit)
Slope of ln(tau) against 1/kT: 0.5517 eV
```
